\section{Sum rule on effective valences}

In a neutral conductor carrying a steady direct current, the effective valences of all ions add up to zero. The derivation has a general part, which uses momentum balance, and a model part, which gives the individual valences when ions scatter electrons independently. The last section applies both to a copper crystal with one activated atom.

\subsection{Premises and conventions}

The elementary charge is $e>0$, and an electron carries $-e$. The uniform field $E$ points along $+x$. All forces are $x$ components, averaged over time and over the thermal distribution of ion positions.

\begin{enumerate}
\item The sample contains ions $i=1,\dots,M$ with charges $+Z_i e$ and $N_e$ conduction electrons. It is neutral, so $\sum_i Z_i=N_e$.
\item The sample is repeated periodically. It therefore has no surfaces or end contacts that could take up electron momentum.
\item Electrons interact with each other and with the ions through pair forces that obey Newton's third law. Apart from these, the field is the only influence that changes the total electron momentum.
\item The electrons are in a dc steady state, so their mean total momentum is constant.
\item The distribution of ion positions is the same with and without the field. An activated atom is held in its activated configuration while the averages are taken.
\end{enumerate}

Let $\Phi_i(E)$ be the mean force that all electrons together exert on ion $i$. It need not vanish at $E=0$. The effective valence $Z_i^*$ counts only what the field adds, to first order in $E$:
\begin{equation}
Z_i^*\,eE = Z_i\,eE + \Phi_i(E)-\Phi_i(0).
\label{eq:def}
\end{equation}
The first term is the direct force, and the difference is the electronic force caused by the field. Forces between ions depend on ion positions alone. By premise 5 their averages do not change with the field, so they do not enter.

\subsection{Momentum balance}

The mean total momentum $P_e$ of the electrons changes at the rate
\begin{equation}
\frac{dP_e}{dt} = -N_e eE + F_{\mathrm{ion\to el}} + F_{\mathrm{el\to el}} .
\end{equation}
The mutual forces of the electrons cancel in pairs, so $F_{\mathrm{el\to el}}=0$. In the steady state the left side vanishes, which leaves
\begin{equation}
F_{\mathrm{ion\to el}} = +N_e eE .
\end{equation}
By the third law, the electrons exert the opposite total force on the ions:
\begin{equation}
\sum_i \Phi_i(E) = -N_e eE .
\label{eq:reaction}
\end{equation}
The same balance at zero field gives $\sum_i\Phi_i(0)=0$. Summing Eq.~\eqref{eq:def} over all ions and inserting both results yields
\begin{equation}
\sum_i Z_i^*\,eE = \Big(\sum_i Z_i - N_e\Big)eE .
\end{equation}
Neutrality makes the bracket zero, hence
\begin{equation}
\boxed{\;\sum_i Z_i^* = 0\;}
\label{eq:sum}
\end{equation}

If all ions are equivalent, meaning that translations carry the averaged surroundings of any ion into those of any other, they share one value $Z^*$. Equation~\eqref{eq:sum} then reads $MZ^*=0$, so every effective valence vanishes. A nonzero $Z_i^*$ requires inequivalent ions.

\subsection{Ballistic model: how the sum is shared}

The sum rule does not fix the individual terms. For these, take a mixture of species $A$ and $B$ with number fractions $c_A+c_B=1$ and total ion density $n$. The additional premises are:

\begin{itemize}
\item Electrons are free, with momentum $\hbar\mathbf k$, speed $v=\hbar k/m$ and an isotropic equilibrium distribution $f_0$.
\item Ions scatter elastically and independently, with a probability that depends on $k$ and the scattering angle $\theta$ and is the same for a process and its reverse.
\item The field-induced electronic force on an ion is the momentum it receives by scattering.
\item The ratio of the species' cross sections does not depend on $k$.
\end{itemize}

In a crystal, the cross section of an ion stands for the scattering due to its departure from perfect periodic order.

\paragraph{Momentum lost per scattering event.} Averaged over the azimuth around $\mathbf k$, the final wave vector has the component $k_x\cos\theta$. The mean loss is thus $\hbar k_x(1-\cos\theta)$, and the relevant quantity is the transport cross section
\begin{equation}
\sigma_A=\int (1-\cos\theta)\,\frac{d\sigma_A^{\mathrm{el}}}{d\Omega}\,d\Omega ,
\qquad
\bar\sigma=c_A\sigma_A+c_B\sigma_B ,
\end{equation}
where $d\sigma_A^{\mathrm{el}}/d\Omega$ is the differential elastic cross section. The Pauli factors drop out: the product $f(\mathbf k)f(\mathbf k')$ is symmetric under exchange of initial and final states, while the momentum transfer is antisymmetric.

\paragraph{Distribution in the field.} Write $f=f_0+\delta f$. To first order in $E$, $\delta f$ is $k_x$ times a function of $k$. The azimuthal average above then shows that collisions reduce $\delta f$ at the rate $1/\tau=nv\bar\sigma$. Since $\hbar\,dk_x/dt=-eE$, the steady Boltzmann equation is
\begin{equation}
-\frac{eE}{\hbar}\frac{\partial f_0}{\partial k_x}=-\frac{\delta f}{\tau}
\quad\Longrightarrow\quad
\delta f=\frac{eE}{\hbar\,n v\bar\sigma}\,\frac{\partial f_0}{\partial k_x}.
\end{equation}

\paragraph{Force on one ion.} An ion of species $A$ receives momentum $\hbar k_x$ at the rate $v\sigma_A$ per unit density of electrons in state $\mathbf k$. The isotropic part $f_0$ contributes nothing. With two spin states,
\begin{equation}
F_A=\int\frac{2\,d^3k}{(2\pi)^3}\,\hbar k_x\,v\sigma_A\,\delta f
=\frac{eE}{n}\frac{\sigma_A}{\bar\sigma}\int\frac{2\,d^3k}{(2\pi)^3}\,k_x\frac{\partial f_0}{\partial k_x}.
\end{equation}
Integration by parts, with $f_0\to0$ rapidly at large $k$, turns the last integral into $-n_e$, where $n_e$ is the electron density. Neutrality gives $n_e=\bar Z n$ with $\bar Z=c_AZ_A+c_BZ_B$. Therefore
\begin{equation}
F_A=-\bar Z\,\frac{\sigma_A}{\bar\sigma}\,eE ,
\qquad
Z_A^*=Z_A-\bar Z\,\frac{\sigma_A}{\bar\sigma},
\label{eq:ballistic}
\end{equation}
and likewise for $B$. The minus sign states that the electrons, drifting along $-x$, push the ion along $-x$.

\paragraph{Check against the sum rule.} Weighting with the fractions gives
\begin{equation}
c_AZ_A^*+c_BZ_B^*=\bar Z-\bar Z\,\frac{c_A\sigma_A+c_B\sigma_B}{\bar\sigma}=0 .
\end{equation}
This is Eq.~\eqref{eq:sum} per ion. It holds for a binary liquid that meets the premises, and equally for two classes of atoms in a crystal.

\subsection{One activated atom among $N$ host atoms}

Let all $N+1$ atoms have the same valence $Z$. The activated atom has cross section $\sigma_s=r\sigma_h$, where $\sigma_h$ is that of a host atom. The mean cross section is
\begin{equation}
\bar\sigma=\frac{N+r}{N+1}\,\sigma_h .
\end{equation}
Inserting this into Eq.~\eqref{eq:ballistic} gives, for the activated atom and for each host atom,
\begin{equation}
Z_s^*=Z\left[1-\frac{r(N+1)}{N+r}\right]=-\frac{ZN(r-1)}{N+r},
\qquad
Z_h^*=Z\left[1-\frac{N+1}{N+r}\right]=\frac{Z(r-1)}{N+r}.
\label{eq:one}
\end{equation}
Hence $Z_s^*+NZ_h^*=0$. For $r=1$ all atoms have the same cross section and both valences vanish. For $r>1$ the activated atom is driven against the field and the host along it.

As $N\to\infty$ at fixed $r$,
\begin{equation}
Z_s^*\to -Z(r-1),\qquad Z_h^*\to0,\qquad NZ_h^*\to Z(r-1).
\end{equation}
The force on each host atom disappears in this limit, but the force on the host as a whole does not. Dropping the host terms because each is small would violate the sum rule.

\subsection{Numerical illustration: model copper crystal}

Take a copper crystal with $N=$ 999 host atoms and one activated atom, in a field of 20 V/m. The model assumes a valence $Z=$ 1 for every atom and a cross-section ratio $r=$ 11. Equation~\eqref{eq:one} gives:

\begin{center}
\begin{tabular}{lrr}
 & effective valence & force (eV/m) \\
\hline
activated atom & −9.89 & −198 \\
each host atom & 0.00990 & 0.198 \\
all host atoms together & 9.89 & 198 \\
\end{tabular}
\end{center}

The first and last rows cancel, as the sum rule demands. In an infinite host with the same $r$, the activated atom would have the effective valence −10.0. In this model crystal, the field thus pushes the activated atom one way and the host the other with equal total force, and the net force on the crystal is zero.